# The finite long-wave Fröhlich vertex of a polar monolayer: verification in Python

```python
"""
Result under test: in a polar monolayer in vacuum the LO electron-phonon vertex
    |g(q)| = e^2 Z F(q) / (2 eps0 A) * sqrt(hbar / (2 mu omega_LO(q)))
has a finite limit for q -> 0+, since F -> 1, while the bulk vertex goes as 1/q.
Symbols: A cell area, Z Born charge, mu reduced mass, F layer screening factor,
d thickness, eps_par / eps_perp electronic permittivity in / across the plane.
Vertices are normalized so that H carries a prefactor 1/sqrt(number of cells).
Units inside the program: eV, nm, atomic mass unit for ions, electron mass for
carriers. Potentials of the layer are given in units of P/(2 eps0), where P is
the ionic dipole per area.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import wofz

# constants in eV and nm
COUL = sc.e / (2 * sc.epsilon_0) * 1e9                  # e^2/(2 eps0), eV nm
HB2_U = sc.hbar**2 / (sc.atomic_mass * sc.e) * 1e18     # hbar^2/u, eV nm^2
HB2_ME = sc.hbar**2 / (sc.m_e * sc.e) * 1e18            # hbar^2/m_e, eV nm^2
HBAR_C = sc.hbar * sc.c / sc.e * 1e9                    # eV nm
HBAR_EVS = sc.hbar / sc.e                               # eV s

# round model parameters, rough regime of monolayer MoS2
area, born, thick = 0.088, 1.0, 0.6
mass_1, mass_2 = 96.0, 64.0
e_to, eps_par, eps_perp = 0.048, 15.0, 6.0
m_eff, temperature, density_cm2 = 0.5, 300.0, 1e11
valleys, eps_sub = 2, 2.0
mu_red = mass_1 * mass_2 / (mass_1 + mass_2)
kT = sc.k * temperature / sc.e
density = density_cm2 * 1e-14                           # per nm^2
r_eff = (eps_par - 1 / (3 * eps_perp)) * thick / 2


def layer_factor(q):
    tau = q * thick / 2 * np.sqrt(eps_par / eps_perp)
    s = np.sqrt(eps_par * eps_perp)
    t = np.tanh(tau)
    return 2 / (eps_par * q * thick) * (1 - t / (tau * (1 + s * t)))


def lo_energy(q):
    shift = COUL * born**2 * HB2_U / (mu_red * area) * q * layer_factor(q)
    return np.sqrt(e_to**2 + shift)


def zero_point(energy):
    return np.sqrt(HB2_U / (2 * mu_red * energy))


def vertex(q):
    return COUL * born / area * layer_factor(q) * zero_point(lo_energy(q))


g_limit = COUL * born / area * zero_point(e_to)
e_lo_bulk = np.sqrt(e_to**2 + 2 * COUL * born**2 * HB2_U
                    / (mu_red * eps_par * area * thick))


def bulk_vertex(q):
    return (2 * COUL * born / (eps_par * area * thick * q)
            * zero_point(e_lo_bulk))


# ---- Poisson equation across the layer, solved by finite volumes ----
def poisson(q, par, perp, ions, electron, half=1.5, step=0.01, q_debye=0.0):
    cells = int(round((half + 8 / q) / step))
    z = (np.arange(-cells, cells) + 0.5) * step
    ep, ez = par(z), perp(z)
    ion, el = ions(z), electron(z)
    ion = ion / (ion.sum() * step)
    el = el / (el.sum() * step)
    face = 2 * ez[1:] * ez[:-1] / (ez[1:] + ez[:-1]) / step**2
    diag = ep * q**2 + 2 * q_debye * el
    diag[:-1] += face
    diag[1:] += face
    diag[0] += 2 * ez[0] / step**2
    diag[-1] += 2 * ez[-1] / step**2
    bands = np.zeros((3, z.size))
    bands[0, 1:], bands[1], bands[2, :-1] = -face, diag, -face
    phi = solve_banded((1, 1), bands, 2 * q * ion)
    return (phi * el).sum() * step


def box(width):
    return lambda z: (np.abs(z) < width / 2).astype(float)


def slab(eps, width):
    return lambda z: np.where(np.abs(z) < width / 2, eps, 1.0)


uniform = (slab(eps_par, thick), slab(eps_perp, thick), box(thick), box(thick))
poisson_dev = max(abs(poisson(q, *uniform) / layer_factor(q) - 1)
                  for q in (0.02, 0.3, 0.8, 3.0))
assert poisson_dev < 1e-3
slope_num = (1 / poisson(0.01, *uniform) - 1) / 0.01
assert abs(slope_num / r_eff - 1) < 0.01

# non-uniform layer: ions in two outer sheets, electron in the middle
mixed = (lambda z: 1 + 10 * np.exp(-(z / 0.20)**2),
         lambda z: 1 + 4 * np.exp(-(z / 0.25)**2),
         lambda z: np.exp(-((np.abs(z) - 0.15) / 0.05)**2),
         lambda z: np.exp(-(z / 0.08)**2))
mixed_limit = 1 / (2 / poisson(0.01, *mixed) - 1 / poisson(0.02, *mixed))
assert abs(mixed_limit - 1) < 2e-3


# substrate filling the half-space below the layer
def on_substrate(eps):
    return lambda z: np.where(np.abs(z) < thick / 2, eps,
                              np.where(z < 0, eps_sub, 1.0))


supported = (on_substrate(eps_par), on_substrate(eps_perp),
             box(thick), box(thick))
sub_limit = 1 / (2 / poisson(0.01, *supported) - 1 / poisson(0.02, *supported))
sub_factor = 2 / (1 + eps_sub)
assert abs(sub_limit / sub_factor - 1) < 3e-3

# deep inside a thick slab the potential follows the bulk 1/q law
wide = 60.0
for q in (1.0, 2.0):
    centre = poisson(q, slab(eps_par, wide), slab(eps_perp, wide),
                     box(wide), box(1.0), half=wide / 2)
    assert abs(centre * eps_par * q * wide / 2 - 1) < 1e-5

# ---- explicit dipole sums on a hexagonal lattice of unit spacing ----
idx = np.arange(-710, 711)
i_cell, j_cell = np.meshgrid(idx, idx)
x = (i_cell + 0.5 * j_cell).ravel()
y = (np.sqrt(3) / 2 * j_cell).ravel()
r2 = x**2 + y**2
keep = (r2 > 0.1) & (r2 < 450.0**2)
x, y, r2 = x[keep], y[keep], r2[keep]
damped = 3 * np.exp(-(r2 / 250.0**2)**2) / r2**2.5
cell = np.sqrt(3) / 2


def split_ratio(q):
    """LO minus TO dipole field over the continuum value -2 pi q / cell."""
    total = np.sum(np.cos(q * x) * damped * (x**2 - y**2))
    return total * cell / (-2 * np.pi * q)


def cross_ratio(q, angle=np.pi / 6):
    """y field of x dipoles over -2 pi q cos(angle) sin(angle) / cell."""
    phase = q * (np.cos(angle) * x + np.sin(angle) * y)
    total = np.sum(np.cos(phase) * damped * x * y)
    return total * cell / (-2 * np.pi * q * np.cos(angle) * np.sin(angle))


lattice_lo = 2 * split_ratio(0.08) - split_ratio(0.16)
lattice_dir = 2 * cross_ratio(0.08) - cross_ratio(0.16)
assert abs(lattice_lo - 1) < 5e-3
assert abs(lattice_dir - 1) < 5e-3

# ---- LO dispersion from the free oscillation of a dielectric slab ----
strength = 2 * COUL * born**2 * HB2_U / (mu_red * area * thick)
for q in (0.05, 0.3):
    t = q * thick / 2
    root = brentq(lambda v: v * np.tan(v) - t / eps_perp, 1e-9, 1.5)
    eps_mode = -eps_perp * (root / t)**2
    mode_shift = strength / (eps_par - eps_mode)
    assert abs((lo_energy(q)**2 - e_to**2) / mode_shift - 1) < 0.01

# ---- mode charge and zero-point amplitude by diagonalization ----
root_m = np.sqrt([mass_1, mass_2])
spring = np.array([[1.0, -1.0], [-1.0, 1.0]]) / np.outer(root_m, root_m)
mode = np.linalg.eigh(spring)[1][:, 1]
mode_charge = abs(born * mode[0] / root_m[0] - born * mode[1] / root_m[1])
assert abs(mode_charge * np.sqrt(mu_red) / born - 1) < 1e-10

kin = HB2_U / mu_red
u = np.linspace(-8, 8, 401) * np.sqrt(kin / e_to)
du = u[1] - u[0]
states = eigh_tridiagonal(kin / du**2 + 0.5 * e_to**2 / kin * u**2,
                          np.full(400, -0.5 * kin / du**2),
                          select='i', select_range=(0, 1))[1]
amplitude = abs(np.sum(states[:, 0] * u * states[:, 1]))
assert abs(amplitude / zero_point(e_to) - 1) < 1e-3


# ---- bulk vertex against the Froehlich form from the dielectric function ----
def eps_bulk(energy):
    return eps_par + strength / (e_to**2 - energy**2)


e_zero = brentq(eps_bulk, e_to * (1 + 1e-7), 2 * e_to, xtol=1e-15)
froehlich = np.sqrt(COUL * e_zero / (area * thick)
                    * (1 / eps_par - 1 / eps_bulk(0.0)))
assert abs(bulk_vertex(1.0) / froehlich - 1) < 1e-6


# ---- screening by a dilute thermal carrier gas ----
def carrier_response(q, energy):
    """Density response per eV and nm^2 of a non-degenerate gas."""
    width = np.sqrt(2 * kT * HB2_ME / m_eff) * q
    recoil = HB2_ME * q**2 / (2 * m_eff)

    def plasma(v):
        return 1j * np.sqrt(np.pi) * wofz(v)

    return density / width * (plasma((energy - recoil) / width)
                              - plasma((energy + recoil) / width))


def screening(q, energy):
    return 1 / abs(1 + COUL * layer_factor(q) / q * carrier_response(q, energy))


k = np.linspace(-8, 8, 16001)
q_test, w_test = 0.8, 0.048 + 0.02j


def band(kx):
    return HB2_ME * kx**2 / (2 * m_eff)


weight = np.exp(-band(k) / kT)
norm = weight.sum()
direct = density * np.sum((weight - np.exp(-band(k + q_test) / kT))
                          / (band(k + q_test) - band(k) - w_test)) / norm
assert abs(direct / carrier_response(q_test, w_test) - 1) < 1e-5
q_debye = COUL * density / kT
static_num = poisson(0.05, *uniform, q_debye=q_debye)
static_formula = layer_factor(0.05) * screening(0.05, 0.0)
assert abs(static_num / static_formula - 1) < 0.01
assert screening(1e-3, 0.0) < 0.01
assert abs(screening(1e-3, e_to) - 1) < 0.01

# ---- phonon absorption by a carrier at the band bottom ----
q_abs = brentq(lambda q: band(q) - lo_energy(q), 0.05, 5.0)
e_abs, g_abs = lo_energy(q_abs), vertex(q_abs)
bose = 1 / np.expm1(e_abs / kT)
width_abs = area * m_eff / HB2_ME * g_abs**2 * bose      # hbar times rate, eV
qg = np.linspace(1e-4, 3, 30001)
smear = 5e-4
delta = (np.exp(-0.5 * ((band(qg) - lo_energy(qg)) / smear)**2)
         / (smear * np.sqrt(2 * np.pi)))
occupation = 1 / np.expm1(lo_energy(qg) / kT)
width_num = area * np.sum(qg * vertex(qg)**2 * occupation * delta) \
    * (qg[1] - qg[0])
assert abs(width_num / width_abs - 1) < 0.01
rate = width_abs / HBAR_EVS
mobility_scale = sc.e / (rate * m_eff * sc.m_e) * 1e4    # cm^2/(V s)

# ---- second-order polaron shift, checked with a one-phonon Hamiltonian ----
q_zone = np.sqrt(4 * np.pi / area)
polaron = area / (2 * np.pi) * quad(
    lambda q: q * vertex(q)**2 / (lo_energy(q) + band(q)),
    1e-7, q_zone, limit=200)[0]
n_q = 600
dq = q_zone / n_q
qm = (np.arange(n_q) + 0.5) * dq
ham = np.diag(np.concatenate(([0.0], lo_energy(qm) + band(qm))))
ham[0, 1:] = ham[1:, 0] = np.sqrt(area / (2 * np.pi) * qm * dq) * vertex(qm)
assert abs(-np.linalg.eigvalsh(ham)[0] / polaron - 1) < 0.05

# ---- the limit itself, and the contrast with the bulk ----
assert abs(vertex(1e-5) / g_limit - 1) < 1e-3
qs = np.linspace(0.001, q_abs, 500)
simple_dev = np.max(np.abs(1 / (1 + r_eff * qs) / layer_factor(qs) - 1))
degeneracy = density / (2 * valleys * m_eff / (2 * np.pi * HB2_ME) * kT)
q_light = e_to / HBAR_C

print(f"cell area A = {area:.3f} nm^2, Born charge Z = {born:.1f} e")
print(f"masses = {mass_1:.0f}, {mass_2:.0f} u; reduced mass = {mu_red:.1f} u")
print(f"TO phonon energy = {1e3*e_to:.1f} meV, thickness d = {thick:.1f} nm")
print(f"permittivity in plane = {eps_par:.0f}, across = {eps_perp:.0f}")
print(f"carrier mass = {m_eff:.1f} m_e, temperature = {temperature:.0f} K")
print(f"carrier density = {density_cm2:.0e} cm^-2, valleys = {valleys}")
print(f"e^2/(2 eps0) = {COUL:.4f} eV nm")
print(f"e^2 Z/(2 eps0 A) = {COUL*born/area:.2f} eV/nm")
print(f"zero-point amplitude at TO energy = {1e3*zero_point(e_to):.3f} pm")
print(f"monolayer vertex limit q->0+ = {1e3*g_limit:.1f} meV")
print(f"screening length r = {r_eff:.3f} nm")
print(f"bulk LO energy = {1e3*e_lo_bulk:.3f} meV")
print("columns: q (1/nm), F, LO energy (meV), g layer (meV), g bulk (meV)")
for q in (0.001, 0.01, 0.1, 0.3, 1.0, 3.0):
    print(f"{q:6.3f} {layer_factor(q):.4f} {1e3*lo_energy(q):.3f} "
          f"{1e3*vertex(q):.2f} {1e3*bulk_vertex(q):.2f}")
print(f"largest error of 1/(1+rq) up to q_abs = {100*simple_dev:.2f} %")
print(f"absorption wavevector q_abs = {q_abs:.4f} 1/nm")
print(f"LO energy at q_abs = {1e3*e_abs:.3f} meV, F = {layer_factor(q_abs):.4f}")
print(f"vertex at q_abs = {1e3*g_abs:.2f} meV")
print(f"phonon occupation at q_abs = {bose:.4f}")
print(f"absorption rate at band bottom = {rate:.3e} 1/s")
print(f"lifetime = {1e12/rate:.3f} ps")
print(f"mobility scale e tau/m = {mobility_scale:.0f} cm^2/(V s)")
print(f"rate excess if vertex frozen at limit = {(g_limit/g_abs)**2:.1f} times")
print(f"retardation wavevector = {q_light:.2e} 1/nm")
print(f"q_abs / retardation wavevector = {q_abs/q_light:.0f}")
print(f"substrate permittivity = {eps_sub:.1f}, limit factor = {sub_factor:.4f}")
print(f"Debye screening wavevector = {q_debye:.4f} 1/nm")
print(f"static carrier factor at 0.01 1/nm = {screening(0.01, 0.0):.4f}")
print(f"dynamic carrier factor at 0.01 1/nm = "
      f"{screening(0.01, lo_energy(0.01)):.4f}")
print(f"static carrier factor at q_abs = {screening(q_abs, 0.0):.4f}")
print(f"dynamic carrier factor at q_abs = {screening(q_abs, e_abs):.4f}")
print(f"degeneracy n/(N_band) = {degeneracy:.4f}")
print(f"polaron shift = {1e3*polaron:.3f} meV, "
      f"over TO energy = {polaron/e_to:.4f}")
print(f"test: Poisson vs F, largest deviation = {poisson_dev:.1e}")
print(f"test: limit for non-uniform layer = {mixed_limit:.5f} (units P/2eps0)")
print(f"test: limit on substrate, numerical = {sub_limit:.5f}")
print(f"test: lattice LO-TO field / continuum = {lattice_lo:.5f}")
print(f"test: lattice directional field / continuum = {lattice_dir:.5f}")
print("all assertions hold")
```

Output:

```
cell area A = 0.088 nm^2, Born charge Z = 1.0 e
masses = 96, 64 u; reduced mass = 38.4 u
TO phonon energy = 48.0 meV, thickness d = 0.6 nm
permittivity in plane = 15, across = 6
carrier mass = 0.5 m_e, temperature = 300 K
carrier density = 1e+11 cm^-2, valleys = 2
e^2/(2 eps0) = 9.0476 eV nm
e^2 Z/(2 eps0 A) = 102.81 eV/nm
zero-point amplitude at TO energy = 3.367 pm
monolayer vertex limit q->0+ = 346.2 meV
screening length r = 4.483 nm
bulk LO energy = 48.258 meV
columns: q (1/nm), F, LO energy (meV), g layer (meV), g bulk (meV)
 0.001 0.9955 48.001 344.66 76730.13
 0.010 0.9571 48.011 331.32 7673.01
 0.100 0.6904 48.080 238.84 767.30
 0.300 0.4264 48.149 147.41 255.77
 1.000 0.1824 48.212 62.99 76.73
 3.000 0.0692 48.241 23.89 25.58
largest error of 1/(1+rq) up to q_abs = 0.01 %
absorption wavevector q_abs = 0.7954 1/nm
LO energy at q_abs = 48.203 meV, F = 0.2190
vertex at q_abs = 75.66 meV
phonon occupation at q_abs = 0.1834
absorption rate at band bottom = 9.210e+11 1/s
lifetime = 1.086 ps
mobility scale e tau/m = 3819 cm^2/(V s)
rate excess if vertex frozen at limit = 20.9 times
retardation wavevector = 2.43e-04 1/nm
q_abs / retardation wavevector = 3270
substrate permittivity = 2.0, limit factor = 0.6667
Debye screening wavevector = 0.3500 1/nm
static carrier factor at 0.01 1/nm = 0.0290
dynamic carrier factor at 0.01 1/nm = 1.0058
static carrier factor at q_abs = 0.9334
dynamic carrier factor at q_abs = 0.9669
degeneracy n/(N_band) = 0.0093
polaron shift = 1.442 meV, over TO energy = 0.0300
test: Poisson vs F, largest deviation = 9.5e-06
test: limit for non-uniform layer = 1.00000 (units P/2eps0)
test: limit on substrate, numerical = 0.66667
test: lattice LO-TO field / continuum = 0.99990
test: lattice directional field / continuum = 0.99988
all assertions hold
```
